\section{Crossover between Mott and Efros--Shklovskii hopping}

Let $\rho(T)$ be the resistivity of a $d$-dimensional hopping conductor, or the sheet resistance when $d=2$. With a temperature-independent prefactor in each law, the two forms of variable-range hopping are
\begin{equation}
\rho=\rho_{\rm M}\exp\left[\left(\frac{T_{\rm M}}{T}\right)^{1/(d+1)}\right],\qquad
\rho=\rho_{\rm ES}\exp\left[\left(\frac{T_{\rm ES}}{T}\right)^{1/2}\right].
\label{laws}
\end{equation}
The first belongs to a constant density of localised states at the Fermi level, the second to a density depleted by the Coulomb interaction. This section derives the temperature that separates them, the width of the Coulomb gap, and the corrections on either side. The numbers are for a model of hydrogenated graphene as a two-dimensional conductor.

\subsection{Premises and characteristic temperatures}

Energies $\varepsilon$ are measured from the Fermi level. Wave functions decay as $e^{-r/\xi}$, and two charges at distance $r$ interact with energy $C/r$, where
\begin{equation}
C=\frac{e^2}{4\pi\varepsilon_0\kappa}
\end{equation}
and $\kappa$ is an effective relative permittivity. The interaction is taken as unscreened at all hop lengths considered.

A hop between states $i$ and $j$ has resistance proportional to $\exp(2r/\xi+\varepsilon_{ij}/kT)$, with $\varepsilon_{ij}=\tfrac12(|\varepsilon_i|+|\varepsilon_j|+|\varepsilon_i-\varepsilon_j|)$. If the exponent may not exceed $u$, then $r\le u\xi/2$ and $|\varepsilon_i|,|\varepsilon_j|\le ukT$. The model's percolation condition is that a ball of radius $u\xi/2$ contains a fixed number $\nu$ of states from this band:
\begin{equation}
V_d\left(\frac{u\xi}{2}\right)^d n(ukT)=\nu,\qquad n(E)=\int_{-E}^{E}g(\varepsilon)\,d\varepsilon .
\label{perc}
\end{equation}
Here $V_d$ is the volume of the unit ball, $V_2=\pi$ and $V_3=4\pi/3$. The same $\nu$ is assumed for every shape of $g$. The resistivity follows as $\rho=\rho_0e^u$.

For a constant density $g_0$, $n(E)=2g_0E$, and \eqref{perc} gives $u^{d+1}=T_{\rm M}/T$ with
\begin{equation}
kT_{\rm M}=\frac{2^{d-1}\nu}{V_d\,g_0\,\xi^d}.
\label{TM}
\end{equation}

The interaction changes $g$ near the Fermi level. In the ground state, moving an electron from an occupied state $i$ to an empty state $j$ must cost energy, so $\varepsilon_j-\varepsilon_i-C/r>0$. If both states lie within $E$ of the Fermi level, then $r>C/(2E)$. The density of such states therefore scales at most as $(E/C)^d$. Taking this bound as saturated gives
\begin{equation}
g(\varepsilon)=\frac{a|\varepsilon|^{d-1}}{C^d}=g_0\left(\frac{|\varepsilon|}{\Delta}\right)^{d-1},\qquad
\Delta^{d-1}=\frac{g_0C^d}{a},
\label{gap}
\end{equation}
with a pure number $a$. The gap width $\Delta$ is defined as the energy at which this power law reaches $g_0$. Now $n(E)=2g_0E^d/(d\Delta^{d-1})$, and \eqref{perc} gives $u^{2d}=(T_{\rm ES}/T)^d$ with
\begin{equation}
(kT_{\rm ES})^d=d\,\Delta^{d-1}kT_{\rm M},\qquad
kT_{\rm ES}=\frac{C}{\xi}\left(\frac{d\,2^{d-1}\nu}{aV_d}\right)^{1/d}.
\label{TES}
\end{equation}
The background density $g_0$ has dropped out of $T_{\rm ES}$.

\subsection{Dimensional analysis}

In two dimensions the problem contains $kT$, $C$, $\xi$ and $g_0$, built from the two dimensions energy and length. Two pure numbers can be formed:
\begin{equation}
\theta=\frac{kT\xi}{C},\qquad G=g_0C\xi .
\end{equation}
Hence $u$ is a function of $\theta$ and $G$. From \eqref{TM} and \eqref{TES},
\begin{equation}
\frac{T_{\rm M}}{T_{\rm ES}}=\frac{1}{G}\sqrt{\frac{\nu a}{\pi}} .
\label{ratio}
\end{equation}
Equating the two exponents in \eqref{laws}, not their slopes, defines a reference temperature:
\begin{equation}
T_*=\frac{T_{\rm ES}^3}{T_{\rm M}^2},\qquad
kT_*=\frac{2\sqrt{\pi}}{a^{3/2}\nu^{1/2}}\,C^3g_0^2\xi .
\label{Tstar}
\end{equation}
At $T_*$ both laws give $u=T_{\rm M}/T_{\rm ES}$. Suitable scaled variables are therefore
\begin{equation}
t=\frac{T}{T_*},\qquad s=\frac{T_{\rm ES}}{T_{\rm M}}\,u .
\end{equation}
In them the Mott law reads $s=t^{-1/3}$ and the Efros--Shklovskii law $s=t^{-1/2}$.

\subsection{Crossover temperature from equal slopes}

The logarithmic slope $w=-d\ln\rho/d\ln T$ of a law $\exp[(T_0/T)^p]$ is $p(T_0/T)^p$. Equal slopes require
\begin{equation}
\frac{1}{d+1}\left(\frac{T_{\rm M}}{T_x}\right)^{1/(d+1)}=\frac12\left(\frac{T_{\rm ES}}{T_x}\right)^{1/2}.
\end{equation}
Collecting the powers of $T_x$ gives
\begin{equation}
T_x=\left(\frac{d+1}{2}\right)^{2(d+1)/(d-1)}\frac{T_{\rm ES}^{(d+1)/(d-1)}}{T_{\rm M}^{2/(d-1)}},
\label{Txd}
\end{equation}
and therefore
\begin{equation}
T_x=\frac{16\,T_{\rm ES}^2}{T_{\rm M}}\quad(d=3),\qquad
T_x=\frac{729}{64}\,\frac{T_{\rm ES}^3}{T_{\rm M}^2}\quad(d=2).
\label{Tx}
\end{equation}

In two dimensions the slopes have the ratio $w_{\rm ES}/w_{\rm M}=(T_x/T)^{1/6}$. The Efros--Shklovskii slope is the larger one below $T_x$ and the smaller one above. Because of the sixth root, a small relative error $\delta$ in the measured slope ratio displaces the inferred $\ln T_x$ by about $6\delta$ in magnitude.

At $T_x$ in two dimensions the exponents are $u_{\rm M}=3w_x$ and $u_{\rm ES}=2w_x$, with the common slope
\begin{equation}
w_x=\frac{4}{27}\,\frac{T_{\rm M}}{T_{\rm ES}} .
\label{wx}
\end{equation}
The exponents thus differ by $w_x$ where the slopes agree. Two laws that join at $T_x$ in both value and slope need prefactors related by $\rho_{\rm ES}=\rho_{\rm M}e^{w_x}$. With equal prefactors the curves meet at $T_*$ instead, lower by the factor $64/729$.

\subsection{Width of the Coulomb gap}

Solving the first relation in \eqref{TES} for $\Delta$ gives
\begin{equation}
\Delta=k\left(\frac{T_{\rm ES}^3}{3T_{\rm M}}\right)^{1/2}\quad(d=3),\qquad
\Delta=\frac{kT_{\rm ES}^2}{2T_{\rm M}}\quad(d=2).
\label{Delta}
\end{equation}
The powers follow from the scaling of $g$; the factors $1/3$ and $1/2$ belong to the definition of $\Delta$ in \eqref{gap} and to the common value of $\nu$.

The local activation energy $E_a=d\ln\rho/d(1/kT)=kTw$ shows the same scaling. Equal slopes mean equal activation energies, and at $T_x$ their common value is
\begin{equation}
E_a=2k\left(\frac{T_{\rm ES}^3}{T_{\rm M}}\right)^{1/2}=2\sqrt3\,\Delta\quad(d=3),\qquad
E_a=\frac{27}{16}\frac{kT_{\rm ES}^2}{T_{\rm M}}=\frac{27}{8}\Delta\quad(d=2).
\label{Ea}
\end{equation}
In both dimensions the slopes cross where the activation energy exceeds the gap width.

\subsection{A crossover function in two dimensions}

Corrections to the two laws require a density of states that connects them. Consider the model density
\begin{equation}
g(\varepsilon)=\frac{g_0|\varepsilon|}{\sqrt{\varepsilon^2+\Delta^2}},\qquad
n(E)=2g_0\left(\sqrt{E^2+\Delta^2}-\Delta\right).
\label{smooth}
\end{equation}
It is linear for $|\varepsilon|\ll\Delta$, with the slope required by \eqref{gap}, and tends to $g_0$ for $|\varepsilon|\gg\Delta$. Inserting it in \eqref{perc} and using \eqref{TM} gives
\begin{equation}
u^2\left[\sqrt{(ukT)^2+\Delta^2}-\Delta\right]=kT_{\rm M}.
\end{equation}
Isolate the root and square. The terms $\Delta^2$ cancel, leaving
\begin{equation}
(ukT)^2=\frac{(kT_{\rm M})^2}{u^4}+\frac{2\Delta kT_{\rm M}}{u^2}.
\end{equation}
With $2\Delta kT_{\rm M}=(kT_{\rm ES})^2$ and the scaled variables this becomes
\begin{equation}
t^2s^6=1+s^2,\qquad\text{or}\qquad t=\frac{\sqrt{1+s^2}}{s^3}.
\label{cross}
\end{equation}
The first term on the right of $t^2s^6=1+s^2$ gives the Mott law, the second the Efros--Shklovskii law. Since both terms are positive, $u$ lies above the value of either law at every temperature.

The local exponent $p=-d\ln u/d\ln T$ follows by differentiating $\ln t$ with respect to $\ln s$:
\begin{equation}
p=\frac{1+s^2}{3+2s^2}.
\label{p}
\end{equation}
It rises from $1/3$ at small $s$ to $1/2$ at large $s$. The midpoint $p=5/12$ occurs at $s^2=3/2$, hence at
\begin{equation}
T_{\rm mid}=\sqrt{\frac{20}{27}}\;T_* .
\label{mid}
\end{equation}
The ratio $T_x/T_{\rm mid}$ is 13.2. At $T_x$ itself the local exponent is 0.354. In this model the crossing of the slopes thus lies on the Mott side of the midpoint.

\subsection{Limits and leading corrections}

\textbf{High temperature, $t\gg1$.} Write \eqref{cross} as $s=t^{-1/3}(1+s^2)^{1/6}$ and insert $s=t^{-1/3}$ in the small term:
\begin{equation}
s\simeq t^{-1/3}+\frac{1}{6t},\qquad
u\simeq\left(\frac{T_{\rm M}}{T}\right)^{1/3}+\frac{\Delta}{3kT}.
\label{high}
\end{equation}
The first trace of the gap is an additional activated factor with energy $\Delta/3$. Its relative size in $u$ is $t^{-2/3}/6$.

\textbf{Low temperature, $t\ll1$.} Write \eqref{cross} as $s=t^{-1/2}(1+s^{-2})^{1/4}$ and insert $s^{-2}=t$:
\begin{equation}
s\simeq t^{-1/2}+\frac{t^{1/2}}{4},\qquad
u\simeq\left(\frac{T_{\rm ES}}{T}\right)^{1/2}\left[1+\frac{T}{4T_*}\right].
\label{low}
\end{equation}
The correction is positive because the density \eqref{smooth} lies below its linear continuation.

If a leading relative correction of size $\eta$ is tolerated, the Efros--Shklovskii law may be used up to $4\eta T_*$ and the Mott law from $(6\eta)^{-3/2}T_*$ upwards. The interval between these temperatures is the crossover region.

\textbf{Other parameters at fixed $T$.} By \eqref{Tstar}, $t\propto T\kappa^3/(g_0^2\xi)$. Each parameter can therefore drive the crossover while the others are held fixed. The table gives the limiting law and the scaling of its relative correction.

\begin{center}
\begin{tabular}{lll}
\hline
Parameter & small value & large value\\
\hline
$T$ & ES, $T$ & Mott, $T^{-2/3}$\\
$\kappa$ & ES, $\kappa^3$ & Mott, $\kappa^{-2}$\\
$g_0$ & Mott, $g_0^{4/3}$ & ES, $g_0^{-2}$\\
$\xi$ & Mott, $\xi^{2/3}$ & ES, $\xi^{-1}$\\
\hline
\end{tabular}
\end{center}

Since $T_x\propto g_0^2\xi/\kappa^3$, the slopes cross at a chosen temperature $T$ when one parameter is changed to
\begin{equation}
\kappa_x=\kappa\left(\frac{T_x}{T}\right)^{1/3},\qquad
g_x=g_0\left(\frac{T}{T_x}\right)^{1/2},\qquad
\xi_x=\xi\,\frac{T}{T_x},
\label{params}
\end{equation}
where $T_x$ on the right is the value before the change. By contrast, $\Delta\propto g_0/\kappa^2$ does not depend on $\xi$.

These limits are subject to the premise $u>1$. At $T_x$ the Mott exponent is $u_{\rm M}=(4/9)T_{\rm M}/T_{\rm ES}$, so a slope crossing within this range requires
\begin{equation}
\frac{T_{\rm M}}{T_{\rm ES}}>\frac94,\qquad\text{or}\qquad
G<\frac49\sqrt{\frac{\nu a}{\pi}} .
\label{window}
\end{equation}
Increasing $g_0$ or $\xi$ raises $T_x$ and eventually violates this condition.

\textbf{Temperature-dependent prefactors.} Let $\rho_{\rm M}\propto T^{q_{\rm M}}$ and $\rho_{\rm ES}\propto T^{q_{\rm ES}}$. The slopes decrease by $q_{\rm M}$ and $q_{\rm ES}$. If the new crossing in two dimensions is at $T_xe^y$, then
\begin{equation}
w_x\left(e^{-y/3}-e^{-y/2}\right)=q_{\rm M}-q_{\rm ES},\qquad
y\simeq\frac{6(q_{\rm M}-q_{\rm ES})}{w_x}\quad(|y|\ll1).
\label{pref}
\end{equation}
Equal powers leave $T_x$ unchanged. For unequal powers the leading shift of $\ln T_x$, valid for $|y|\ll1$, is proportional to $T_{\rm ES}/T_{\rm M}$, by \eqref{wx}.

\subsection{Numbers for a hydrogenated graphene model}

Treat a hydrogenated graphene sheet as a two-dimensional set of localised states. The assumed parameters are $\xi=$ 5 nm, $\kappa=$ 2.5, $g_0=$ 3 × 10¹² eV$^{-1}$\,cm$^{-2}$, $\nu=$ 20 and $a=2/\pi$. The background density is taken as constant for energies beyond the gap up to $ukT$. All results below belong to this model.

The interaction constant is $C=$ 0.576 eV\,nm, and $G=$ 0.0864. Equations \eqref{TM} and \eqref{TES} give
\begin{center}
$T_{\rm M}=$ 1.97 × 10⁵ K,\qquad $T_{\rm ES}=$ 8450 K.
\end{center}
Their ratio is 23.3, which satisfies \eqref{window}. The characteristic scales are then
\begin{center}
\begin{tabular}{lll}
\hline
Quantity & Equation & Value\\
\hline
$T_*$ & \eqref{Tstar} & 15.6 K\\
$T_{\rm mid}$ & \eqref{mid} & 13.4 K\\
$T_x$ & \eqref{Tx} & 177 K\\
$\Delta$ & \eqref{Delta} & 15.6 meV\\
$E_a$ at $T_x$ & \eqref{Ea} & 52.8 meV\\
$w_x$ & \eqref{wx} & 3.45\\
\hline
\end{tabular}
\end{center}
The prefactor ratio needed to join the two laws smoothly at $T_x$ is $e^{w_x}=$ 31.6.

Solving \eqref{cross} at three temperatures gives the following exponents, with $u_{\rm ES}$ and $u_{\rm M}$ denoting the separate laws.
\begin{center}
\begin{tabular}{rrrrrr}
\hline
$T$ (K) & $t$ & $u_{\rm ES}$ & $u_{\rm M}$ & $u$ & $p$\\
\hline
2 & 0.128 & 65.0 & 46.2 & 66.9 & 0.474\\
20 & 1.28 & 20.6 & 21.4 & 24.2 & 0.403\\
200 & 12.8 & 6.50 & 9.95 & 10.2 & 0.352\\
\hline
\end{tabular}
\end{center}
At the lowest of these temperatures $u$ is closer to the Efros--Shklovskii value, and at the highest it is closer to the Mott value.

For an assumed tolerance $\eta=$ 0.05, the leading corrections place the crossover region between 3.11 K and 94.8 K. The slope crossing $T_x$ lies above this region. A fit of the Mott law alone just below $T_x$ is therefore consistent with the model, even though the Efros--Shklovskii slope is already the larger of the two asymptotic slopes there.

To move the slope crossing to 100 K by changing a single parameter, \eqref{params} requires $\kappa_x=$ 3.03, or $g_x=$ 2.25 × 10¹² eV$^{-1}$\,cm$^{-2}$, or $\xi_x=$ 2.82 nm. The first two changes also alter the gap width, to 10.7 meV and 11.7 meV respectively; the third leaves it at its original value.

Finally, for an assumed difference $q_{\rm M}-q_{\rm ES}=$ 0.1 between the prefactor powers, \eqref{pref} gives the leading shift $y=$ 0.174 of $\ln T_x$.